# Limiting current of a binary electrolyte between cation-reversible electrodes: verification in Python

```python
"""
Result under test: a neutral binary monovalent electrolyte between plane
electrodes that exchange cations and block anions has the steady limiting
current density  i_lim = 4 F D c_mean / L.
F: Faraday constant, D: cation diffusivity, c_mean: mean salt concentration,
L: gap. The anode is at x = 0, the cathode at x = L.
Also tested: i = i_lim tanh(F V / 4 R T) for equilibrium electrodes, and the
relaxation time L^2/(pi^2 D_s), D_s = 2 D D_anion/(D + D_anion).
Independent roads: a transient two-ion finite-volume model, and a
Poisson-Nernst-Planck (PNP) solution that does not assume neutrality and
must approach the neutral law as Debye length over gap goes to zero.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import trapezoid
from scipy.sparse.linalg import spsolve

F = const.physical_constants["Faraday constant"][0]
R = const.R
e = const.e
kB = const.k
eps0 = const.epsilon_0

# Rough typical inputs, SI units: silver nitrate in water, lateral cell
T = 298.15
gap = 2e-6
c_mean = 10.0
D_cat = 1.6e-9
D_an = 1.9e-9
eps_r = 78.0
thermal_voltage = R * T / F
i_lim = 4 * F * D_cat * c_mean / gap


# ---------- transient neutral model with both ions ----------
def neutral_model(current, D_anion, cells=200):
    """March from a uniform state; return steady state and slowest time."""
    h = gap / cells

    def rate(conc, current_density):
        grad = np.diff(conc, axis=0) / h
        # drift = (F/RT) c E, from the total current carried by both ions
        drift = (current_density / F + (D_cat - D_anion) * grad) \
            / (D_cat + D_anion)
        flux = -D_anion * (grad + drift)
        wall = np.zeros((1,) + conc.shape[1:])
        flux = np.concatenate([wall, flux, wall])   # anions blocked
        return -np.diff(flux, axis=0) / h

    matrix = rate(np.eye(cells), 0.0)
    source = rate(np.zeros(cells), current)
    eigenvalues = np.linalg.eigvalsh(matrix)
    slow_time = -1 / eigenvalues[-2]                # last one is zero
    dt = 1000 * slow_time
    conc = np.full(cells, c_mean)
    for _ in range(5):
        conc = np.linalg.solve(np.eye(cells) - dt * matrix,
                               conc + dt * source)
    left = 1.5 * conc[0] - 0.5 * conc[1]
    right = 1.5 * conc[-1] - 0.5 * conc[-2]
    x = np.concatenate([[0], (np.arange(cells) + 0.5) * h, [gap]])
    profile = np.concatenate([[left], conc, [right]])
    grad = np.gradient(profile, x)
    drift = (current / F + (D_cat - D_anion) * grad) / (D_cat + D_anion)
    return x, profile, grad, drift, slow_time


trial_current = 3 * F * D_cat * c_mean / gap        # a trial load
limits_found = []
for D_anion in (0.2 * D_cat, D_an, 8 * D_cat):
    x, prof, grad, drift, slow_time = neutral_model(trial_current, D_anion)
    # the steady wall concentration is linear in the current
    found = trial_current * c_mean / (c_mean - prof[-1])
    limits_found.append(found)
    assert abs(found / i_lim - 1) < 1e-5
    # migration and diffusion carry equal cation fluxes
    assert np.max(np.abs(drift / (-grad) - 1)) < 1e-4
    # voltage: integral of the field plus the Nernst difference
    volts = thermal_voltage * (trapezoid(drift / prof, x)
                               + np.log(prof[0] / prof[-1]))
    law = i_lim * np.tanh(volts / (4 * thermal_voltage))
    assert abs(law / trial_current - 1) < 1e-3
    D_salt = 2 * D_cat * D_anion / (D_cat + D_anion)
    assert abs(slow_time * np.pi**2 * D_salt / gap**2 - 1) < 1e-3

# profile at the limiting current itself
x, prof_lim, _, _, relax_time = neutral_model(i_lim, D_an)
assert abs(prof_lim[-1]) < 1e-4 * c_mean
assert abs(prof_lim[0] / c_mean - 2) < 1e-4


# ---------- PNP model, neutrality not assumed ----------
def bernoulli(z):
    """z/(exp(z)-1) and its derivative."""
    small = np.abs(z) < 1e-3
    s = np.where(small, 1.0, z)
    em = np.expm1(s)
    value = np.where(small, 1 - z / 2 + z**2 / 12, s / em)
    slope = np.where(small, -0.5 + z / 6, (em - s * np.exp(s)) / em**2)
    return value, slope


def pnp_currents(debye_over_gap, voltages, nodes=600):
    """Steady current over i_lim at rising voltages (units of RT/F).
    Surface cation concentration is held at the mean on both electrodes."""
    s = np.linspace(-1, 1, nodes)
    x = 0.5 * (1 + np.tanh(3.5 * s) / np.tanh(3.5))
    h = np.diff(x)
    w = np.zeros(nodes)
    w[:-1] += h / 2
    w[1:] += h / 2
    left = sparse.eye(nodes - 1, nodes, format="csr")
    right = sparse.eye(nodes - 1, nodes, k=1, format="csr")
    diff = right - left
    div = (sparse.eye(nodes - 2, nodes - 1, k=1)
           - sparse.eye(nodes - 2, nodes - 1)).tocsr()
    inner = sparse.eye(nodes - 2, nodes, k=1, format="csr")
    laplace = 2 * debye_over_gap**2 * (div @ sparse.diags(1 / h) @ diff)
    phi, cat, log_a = np.zeros(nodes), np.ones(nodes), 0.0
    results, v_now, m = [], 0.0, nodes - 2
    for target in voltages:
        steps = int(np.ceil((target - v_now) / 0.4))
        for v in np.linspace(v_now, target, steps + 1)[1:]:
            phi[0] = v
            converged = False
            for _ in range(40):
                an = np.exp(log_a + phi)            # anions carry no flux
                d = diff @ phi
                b_plus, s_plus = bernoulli(d)
                b_minus, s_minus = bernoulli(-d)
                flux = (b_plus * cat[:-1] - b_minus * cat[1:]) / h
                dflux = (s_plus * cat[:-1] + s_minus * cat[1:]) / h
                res = np.concatenate([
                    laplace @ phi + inner @ (w * (cat - an)),
                    div @ flux, [np.sum(w * an) - 1]])
                j11 = (laplace - inner @ sparse.diags(w * an)) @ inner.T
                j12 = inner @ sparse.diags(w) @ inner.T
                j13 = sparse.csr_matrix(-(inner @ (w * an))[:, None])
                j21 = div @ sparse.diags(dflux) @ diff @ inner.T
                j22 = div @ (sparse.diags(b_plus / h) @ left
                             - sparse.diags(b_minus / h) @ right) @ inner.T
                j31 = sparse.csr_matrix((inner @ (w * an))[None, :])
                j33 = sparse.csr_matrix([[np.sum(w * an)]])
                jac = sparse.bmat([[j11, j12, j13], [j21, j22, None],
                                   [j31, None, j33]], format="csc")
                step = spsolve(jac, -res)
                phi[1:-1] += step[:m]
                cat[1:-1] += step[m:2 * m]
                log_a += step[-1]
                if np.max(np.abs(step)) < 1e-7:
                    converged = True
                    break
            assert converged, "PNP Newton iteration did not converge"
        v_now = target
        b_plus, _ = bernoulli(diff @ phi)
        b_minus, _ = bernoulli(-(diff @ phi))
        flux = (b_plus * cat[:-1] - b_minus * cat[1:]) / h
        results.append(np.mean(flux) / 4)
    return np.array(results)


number_density = c_mean * const.N_A
debye = np.sqrt(eps_r * eps0 * kB * T / (2 * e**2 * number_density))
cell_volts = np.array([0.05, 0.1, 0.2, 0.3, 0.5])
reduced = cell_volts / thermal_voltage
neutral_ratio = np.tanh(reduced / 4)
pnp_ratio = pnp_currents(debye / gap, reduced)
pnp_coarse = pnp_currents(debye / gap, reduced, nodes=300)
pnp_narrow = pnp_currents(10 * debye / gap, reduced)
pnp_wide = pnp_currents(0.1 * debye / gap, reduced[:3])
assert np.max(np.abs(pnp_coarse / pnp_ratio - 1)) < 5e-3   # grid error
# the neutral law is the limit of small Debye length over gap
deviation = np.abs(pnp_ratio[:3] - neutral_ratio[:3])
deviation_wide = np.abs(pnp_wide - neutral_ratio[:3])
assert np.max(deviation[:2]) < 0.02      # cathode edge not yet depleted
assert np.max(deviation_wide) < 0.005
assert deviation_wide[2] < 0.3 * deviation[2]
# space charge lifts the plateau, and less so in the wider gap
assert pnp_narrow[-1] > pnp_ratio[-1] > 1

# ---------- sizes of other neglected effects ----------
bjerrum = e**2 / (4 * np.pi * eps_r * eps0 * kB * T)
ln_gamma = -bjerrum / (2 * debye)                  # limiting law
thermo_factor = 1 + ln_gamma / 2                   # 1 + dln(gamma)/dln(c)
molar_volume = 107.87e-3 / 10490                   # silver metal, m3/mol
front_speed = i_lim * molar_volume / F
peclet = front_speed * gap / D_cat
viscosity = 0.9e-3
density_step = 0.170 * 2 * c_mean                  # dissolved salt mass
rayleigh = const.g * density_step * gap**3 / (viscosity * D_cat)
c_oxygen, D_oxygen = 0.25, 2e-9                    # rough, air-saturated
i_oxygen = 4 * F * D_oxygen * c_oxygen / gap       # four electrons each

# Round parameters for a thin polymer-electrolyte film
film_eps, film_density, film_gap = 8.0, 1e26, 100e-9
film_bjerrum = e**2 / (4 * np.pi * film_eps * eps0 * kB * T)
film_spacing = film_density ** (-1 / 3)
film_debye = np.sqrt(film_eps * eps0 * kB * T / (2 * e**2 * film_density))

# ---------- output ----------
print(f"temperature: {T:.2f} K; RT/F: {thermal_voltage*1e3:.2f} mV")
print(f"gap: {gap*1e6:.1f} um; mean salt: {c_mean:.1f} mM")
print(f"D cation: {D_cat*1e4:.2e} cm2/s; D anion: {D_an*1e4:.2e} cm2/s")
print(f"relative permittivity of water: {eps_r:.0f}")
print(f"limiting current, formula: {i_lim:.1f} A/m2")
print(f"limiting current, formula: {i_lim*0.1:.1f} mA/cm2")
for ratio, value in zip((0.2, D_an / D_cat, 8), limits_found):
    print(f"  transient model, Danion/D={ratio:.2f}: {value*0.1:.1f} mA/cm2")
print(f"anode concentration at limit: {prof_lim[0]:.2f} mM")
print(f"cathode concentration at limit: {abs(prof_lim[-1]):.2f} mM")
print(f"relaxation time: {relax_time*1e3:.3f} ms")
print("current / i_lim: neutral law, PNP, PNP with 10x narrower gap")
for row in zip(cell_volts, neutral_ratio, pnp_ratio, pnp_narrow):
    print("  %.2f V: %.3f  %.3f  %.3f" % row)
print("|PNP - neutral law| / i_lim: this gap, 10x wider gap")
for row in zip(cell_volts[:3], deviation, deviation_wide):
    print("  %.2f V: %.4f  %.4f" % row)
print(f"neutral-law current at 0.10 V: {neutral_ratio[1]*i_lim*0.1:.1f} mA/cm2")
print(f"Debye length: {debye*1e9:.2f} nm; over gap: {debye/gap:.5f}")
print(f"Bjerrum length in water: {bjerrum*1e9:.2f} nm")
print(f"cation spacing in water: {number_density**(-1/3)*1e9:.2f} nm")
print(f"activity coefficient, limiting law: {np.exp(ln_gamma):.3f}")
print(f"thermodynamic factor at mean salt: {thermo_factor:.3f}")
print(f"silver front speed at limit: {front_speed*1e9:.0f} nm/s")
print(f"front shift in one relaxation time: {front_speed*relax_time*1e9:.3f} nm")
print(f"Peclet number of front motion: {peclet:.1e}")
print(f"viscosity: {viscosity*1e3:.1f} mPa s; Rayleigh number: {rayleigh:.1e}")
print(f"dissolved oxygen: {c_oxygen:.2f} mM; D: {D_oxygen*1e4:.1e} cm2/s")
print(f"oxygen reduction current scale: {i_oxygen*0.1:.1f} mA/cm2")
print(f"oxygen current / i_lim: {i_oxygen/i_lim:.3f}")
print(f"film: gap {film_gap*1e9:.0f} nm, permittivity {film_eps:.0f}")
print(f"film cation density: {film_density*1e-6:.1e} cm-3")
print(f"film Bjerrum length: {film_bjerrum*1e9:.2f} nm")
print(f"film cation spacing: {film_spacing*1e9:.2f} nm")
print(f"film formal Debye length: {film_debye*1e9:.2f} nm")
print("no test failed")
```

Running it gives:

```
temperature: 298.15 K; RT/F: 25.69 mV
gap: 2.0 um; mean salt: 10.0 mM
D cation: 1.60e-05 cm2/s; D anion: 1.90e-05 cm2/s
relative permittivity of water: 78
limiting current, formula: 3087.5 A/m2
limiting current, formula: 308.8 mA/cm2
  transient model, Danion/D=0.20: 308.8 mA/cm2
  transient model, Danion/D=1.19: 308.8 mA/cm2
  transient model, Danion/D=8.00: 308.8 mA/cm2
anode concentration at limit: 20.00 mM
cathode concentration at limit: 0.00 mM
relaxation time: 0.233 ms
current / i_lim: neutral law, PNP, PNP with 10x narrower gap
  0.05 V: 0.451  0.452  0.456
  0.10 V: 0.750  0.753  0.782
  0.20 V: 0.960  0.980  1.119
  0.30 V: 0.994  1.043  1.321
  0.50 V: 1.000  1.110  1.660
|PNP - neutral law| / i_lim: this gap, 10x wider gap
  0.05 V: 0.0005  0.0000
  0.10 V: 0.0034  0.0003
  0.20 V: 0.0201  0.0022
neutral-law current at 0.10 V: 231.6 mA/cm2
Debye length: 3.03 nm; over gap: 0.00152
Bjerrum length in water: 0.72 nm
cation spacing in water: 5.50 nm
activity coefficient, limiting law: 0.888
thermodynamic factor at mean salt: 0.941
silver front speed at limit: 329 nm/s
front shift in one relaxation time: 0.077 nm
Peclet number of front motion: 4.1e-04
viscosity: 0.9 mPa s; Rayleigh number: 1.9e-04
dissolved oxygen: 0.25 mM; D: 2.0e-05 cm2/s
oxygen reduction current scale: 9.6 mA/cm2
oxygen current / i_lim: 0.031
film: gap 100 nm, permittivity 8
film cation density: 1.0e+20 cm-3
film Bjerrum length: 7.01 nm
film cation spacing: 2.15 nm
film formal Debye length: 0.24 nm
no test failed
```
